# Current conservation in the self-consistent and one-shot Born approximations: verification in Python

```python
"""Current conservation with electron-vibration coupling.

Result under test: the self-consistent Born approximation (SCBA) gives
I_L + I_R = 0, while one insertion of the Born self-energy built from the
bare Green function generally gives a nonzero sum of fourth order in the
coupling. For one level, wide bands, left lead full and right lead empty, and
without the Hartree term, the leading term of the sum is
(e/h) 72 pi g^4 W^2 GL GR (GL-GR) / [G^2 (G^2+4W^2) (G^2+W^2)^2].

Symbols: GL, GR lead widths, G = GL+GR, W vibration quantum, g coupling,
N vibration occupation, p = GL/G. Energies in eV. A lead current is positive
when electrons enter the central region; charge is counted with magnitude e.
less / great denote the lesser / greater functions.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit

E_CHARGE = sc.e
H_EV = sc.h / sc.e                       # Planck constant in eV s
MICROAMP = sc.e**2 / sc.h * 1e6          # (e/h) times 1 eV, in microampere
HALF_RANGE = 10.24                       # energy grid half width, eV; the cut tails
# change the worked example's currents by up to about 5e-5 uA


def dagger(x):
    return np.conj(np.swapaxes(x, -1, -2))


def make_junction(h, width_l, width_r, bias, kT, step=0.005):
    """bias=None means left lead full and right lead empty at all energies."""
    n = int(round(2 * HALF_RANGE / step))
    energy = (np.arange(n) - (n - 1) / 2) * step
    if bias is None:
        f_l, f_r = np.ones(n), np.zeros(n)
    else:
        f_l = expit((bias / 2 - energy) / kT)
        f_r = expit((-bias / 2 - energy) / kT)
    h, width_l, width_r = (np.array(a, dtype=complex, ndmin=2)
                           for a in (h, width_l, width_r))
    less = [1j * f[:, None, None] * w
            for f, w in ((f_l, width_l), (f_r, width_r))]
    great = [-1j * (1 - f)[:, None, None] * w
             for f, w in ((f_l, width_l), (f_r, width_r))]
    inverse_bare = (energy[:, None, None] * np.eye(len(h)) - h
                    + 0.5j * (width_l + width_r))
    return dict(energy=energy, step=step, less=less, great=great,
                inverse_bare=inverse_bare)


def causal(f):
    """Retarded function whose retarded-minus-advanced part is f."""
    n = len(f)
    in_time = np.fft.fft(f, 2 * n, axis=0)
    in_time[0] *= 0.5
    in_time[n] *= 0.5
    in_time[n + 1:] = 0
    return np.fft.ifft(in_time, axis=0)[:n]


def at_shifted_energy(x, m):
    """Values x(E + m*step), zero outside the grid."""
    out = np.zeros_like(x)
    if m > 0:
        out[:-m] = x[m:]
    else:
        out[-m:] = x[:m]
    return out


def born(green, coupling, N, quantum, step):
    m = int(round(quantum / step))
    assert abs(m * step - quantum) < 1e-12
    less, great = green
    s_less = coupling @ (N * at_shifted_energy(less, -m)
                         + (N + 1) * at_shifted_energy(less, m)) @ coupling
    s_great = coupling @ ((N + 1) * at_shifted_energy(great, -m)
                          + N * at_shifted_energy(great, m)) @ coupling
    return s_less, s_great


def dyson(j, sigma=None):
    if sigma is None:
        zero = np.zeros_like(j["inverse_bare"])
        sigma = (zero, zero)
    retarded = np.linalg.inv(j["inverse_bare"] - causal(sigma[1] - sigma[0]))
    advanced = dagger(retarded)
    less = retarded @ (j["less"][0] + j["less"][1] + sigma[0]) @ advanced
    great = retarded @ (j["great"][0] + j["great"][1] + sigma[1]) @ advanced
    return less, great


def exchange(j, sigma, green):
    """Integral of Tr[sigma_less G_great - sigma_great G_less], in eV."""
    total = (np.einsum("eij,eji->", sigma[0], green[1])
             - np.einsum("eij,eji->", sigma[1], green[0]))
    return total.real * j["step"]


def lead_currents(j, green):
    return np.array([exchange(j, (j["less"][a], j["great"][a]), green)
                     for a in (0, 1)])


def insertions(j, coupling, N, quantum, count):
    """Green functions after 0, 1, ..., count insertions."""
    coupling = np.array(coupling, dtype=complex, ndmin=2)
    chain = [dyson(j)]
    for _ in range(count):
        chain.append(dyson(j, born(chain[-1], coupling, N, quantum,
                                   j["step"])))
    return chain


def scba(j, coupling, N, quantum):
    coupling = np.array(coupling, dtype=complex, ndmin=2)
    green = dyson(j)
    for cycle in range(1, 301):
        new = dyson(j, born(green, coupling, N, quantum, j["step"]))
        change = max(np.abs(new[k] - green[k]).max() for k in (0, 1))
        green = new
        if change < 1e-11:
            return green, cycle
    raise AssertionError("SCBA did not converge")


def high_bias_one_shot(g, GL, GR, W, N, hartree):
    """One-shot lead currents (eV), occupation and norm; left full, right empty.
    The tangent substitution makes the midpoint rule converge fast."""
    G, count = GL + GR, 4000
    half, p = G / 2, GL / G
    angle = (np.arange(count) + 0.5) * np.pi / count - np.pi / 2
    x = half * np.tan(angle)
    weight = half / np.cos(angle)**2 * np.pi / count
    bare = lambda y: 1 / (y + 1j * half)
    spectral = lambda y: -2 * bare(y).imag
    s_in = g**2 * p * (N * spectral(x - W) + (N + 1) * spectral(x + W))
    s_out = g**2 * (1 - p) * ((N + 1) * spectral(x - W) + N * spectral(x + W))
    s_ret = g**2 * ((N + 1 - p) * bare(x - W) + (N + p) * bare(x + W))
    if hartree:
        s_ret = s_ret - 2 * g**2 * p / W
    square = np.abs(1 / (x + 1j * half - s_ret))**2
    filled = np.sum(weight * square * (GL + s_in))
    empty = np.sum(weight * square * (GR + s_out))
    return (GL * empty, -GR * filled, filled / (2 * np.pi),
            (filled + empty) / (2 * np.pi))


def quartic_law(g, GL, GR, W):
    G = GL + GR
    return (72 * np.pi * g**4 * W**2 * GL * GR * (GL - GR)
            / (G**2 * (G**2 + 4 * W**2) * (G**2 + W**2)**2))


def quartic_law_hartree(g, GL, GR, W):
    G = GL + GR
    p = GL / G
    return (-GL * GR / G * 16 * np.pi * g**4 / (G**2 + W**2)**2
            * (2 * p + 9 * W**2 * (0.5 - p) / (G**2 + 4 * W**2)))


# ---------- example parameters ----------
GL, GR, W, g = 0.15, 0.05, 0.10, 0.05
G, p = GL + GR, GL / (GL + GR)
bias, temperature = 1.0, 300.0
kT = sc.k * temperature / sc.e
N = 1 / np.expm1(W / kT)

# ---------- closed forms at high bias against lead currents ----------
for gl, gr, w, occ in ((GL, GR, W, N), (0.04, 0.11, 0.17, 0.7),
                       (0.1, 0.1, 0.1, 0.3)):
    for hartree, law in ((False, quartic_law), (True, quartic_law_hartree)):
        ratio = []
        for small in (0.005, 0.01):
            il, ir, filling, norm = high_bias_one_shot(small, gl, gr, w, occ,
                                                       hartree)
            assert abs(norm - 1) < 1e-10
            shift = -(il + ir) / (2 * np.pi * (gl + gr))
            assert abs(filling - gl / (gl + gr) - shift) < 1e-11
            ratio.append((il + ir) / small**4)
        limit = (4 * ratio[0] - ratio[1]) / 3
        scale = abs(quartic_law_hartree(1, gl, gr, w))
        assert abs(limit - law(1, gl, gr, w)) < 2e-3 * scale

# ---------- retarded self-energy and exact current at high bias ----------
full_empty = make_junction(0.0, GL, GR, None, kT)
g_matrix = np.array([[g]], dtype=complex)
sigma0 = born(dyson(full_empty), g_matrix, N, W, full_empty["step"])
e = full_empty["energy"]
closed = g**2 * ((N + 1 - p) / (e - W + 0.5j * G) + (N + p) / (e + W + 0.5j * G))
near = np.abs(e) < 1
numeric = causal(sigma0[1] - sigma0[0])[:, 0, 0]
assert np.abs(numeric - closed)[near].max() < 2e-3 * np.abs(closed).max()
hb_green, _ = scba(full_empty, g, N, W)
hb_current = lead_currents(full_empty, hb_green)
exact_high_bias = 2 * np.pi * GL * GR / G
missing_tail = G / (np.pi * HALF_RANGE)      # weight outside the finite grid
assert abs(hb_current[0] / exact_high_bias + missing_tail - 1) < 1e-3

# ---------- matrix theorem: two sites, non-diagonal coupling ----------
two_site = make_junction([[0.05, -0.1], [-0.1, -0.1]], [[0.2, 0], [0, 0]],
                         [[0, 0], [0, 0.12]], 0.6, kT)
M2 = 0.05 * np.array([[1, 0.3], [0.3, -0.5]], dtype=complex)
bare2, once2 = insertions(two_site, M2, N, W, 1)
sum_once2 = lead_currents(two_site, once2).sum()
difference = (once2[0] - bare2[0], once2[1] - bare2[1])
inner = -exchange(two_site, born(bare2, M2, N, W, two_site["step"]), difference)
assert abs(sum_once2 - inner) < 1e-8 * abs(sum_once2)
green2, _ = scba(two_site, M2, N, W)
current2 = lead_currents(two_site, green2)
assert abs(current2.sum()) < 1e-9 * abs(current2[0])
assert abs(sum_once2) > 1e-5 * abs(current2[0])

# ---------- order of the violation after 1, 2, 3 insertions ----------
off_centre = make_junction(0.1, GL, GR, 0.7, kT)
sums = np.array([[lead_currents(off_centre, x).sum()
                  for x in insertions(off_centre, c, N, W, 3)[1:]]
                 for c in (0.01, 0.005)])
orders = np.log2(np.abs(sums[0] / sums[1]))
assert np.all(np.abs(orders - [4, 6, 8]) < 0.15)

# ---------- one-shot sum without Hartree term: two zeros, one nonzero case ----------
equilibrium = make_junction(0.1, GL, GR, 0.0, kT)
eq_current = lead_currents(equilibrium, insertions(equilibrium, g, N, W, 1)[1])
assert np.abs(eq_current).max() < 1e-11
symmetric = make_junction(0.0, 0.1, 0.1, bias, kT)
sum_symmetric = lead_currents(symmetric,
                              insertions(symmetric, g, N, W, 1)[1]).sum()
tilted = make_junction(0.1, 0.1, 0.1, bias, kT)
sum_tilted = lead_currents(tilted, insertions(tilted, g, N, W, 1)[1]).sum()
assert abs(sum_symmetric) < 1e-10 and abs(sum_tilted) > 1e-7

# ---------- crossed diagram equals rainbow for an empty level, N = 0 ----------
small, levels = 0.002, 12
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
z = 0.5j * G
hamiltonian = W * np.diag(np.arange(levels)) + small * (ladder + ladder.T)
exact_g = np.linalg.inv(z * np.eye(levels) - hamiltonian)[0, 0]
fourth = (z - 1 / exact_g - small**2 / (z - W)) / small**4
rainbow = 1 / ((z - W)**2 * (z - 2 * W))
assert abs(fourth / rainbow - 2) < 5e-3
crossed_ratio = g**2 * abs(1 / ((z - W) * (z - 2 * W)))

# ---------- worked example ----------
example = make_junction(0.0, GL, GR, bias, kT)
chain = insertions(example, g, N, W, 3)
green, cycles = scba(example, g, N, W)
I = [MICROAMP * lead_currents(example, x) for x in chain]
I_sc = MICROAMP * lead_currents(example, green)
assert abs(I_sc.sum()) < 1e-9 * I_sc[0]
assert abs(I[0].sum()) < 1e-9 * I[0][0]
fine = make_junction(0.0, GL, GR, bias, kT, step=0.0025)
I_fine = MICROAMP * lead_currents(fine, insertions(fine, g, N, W, 1)[1])
assert abs(I_fine.sum() - I[1].sum()) < 1e-4 * abs(I[1].sum())
sweep = []
for c in (0.0125, 0.025, 0.05, 0.075):
    value = lead_currents(example, insertions(example, c, N, W, 1)[1]).sum()
    sweep.append((c, MICROAMP * value * 1e3,
                  MICROAMP * quartic_law(c, GL, GR, W) * 1e3))
hot_once = MICROAMP * lead_currents(example, insertions(example, g, 1.0, W, 1)[1])
hot_green, _ = scba(example, g, 1.0, W)
hot_sc = MICROAMP * lead_currents(example, hot_green)
assert abs(hot_sc.sum()) < 1e-9 * hot_sc[0]

# ---------- size of neglected effects ----------
filled = green[0][:, 0, 0].imag
empty = -green[1][:, 0, 0].imag
m = int(round(W / example["step"]))
down = np.sum(filled[m:] * empty[:-m]) * example["step"]
up = np.sum(filled[:-m] * empty[m:]) * example["step"]
net_emission = g**2 * ((N + 1) * down - N * up) / H_EV * 1e-12
occupation = np.sum(filled) * example["step"] / (2 * np.pi)
charging = E_CHARGE / (4 * np.pi * sc.epsilon_0 * 1e-9)
blocked = 2 * np.pi * MICROAMP * 2 * GL * GR / (2 * GL + GR)
hb = high_bias_one_shot(g, GL, GR, W, N, False)

print(f"Widths GL, GR: {GL:.3f}, {GR:.3f} eV")
print(f"Vibration quantum: {W:.3f} eV; coupling g: {g:.3f} eV")
print(f"Bias: {bias:.2f} V; temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Thermal vibration occupation N: {N:.5f}")
print(f"Conversion (e/h)*1 eV: {MICROAMP:.4f} uA")
for name, pair in zip(("Bare", "One-shot", "Two insertions",
                       "Three insertions"), I):
    print(f"{name}: I_L = {pair[0]:.6f} uA, I_R = {pair[1]:.6f} uA, "
          f"sum = {pair.sum() * 1e3:.5f} nA")
print(f"SCBA: I_L = {I_sc[0]:.6f} uA, I_R = {I_sc[1]:.6f} uA")
print(f"SCBA |sum|/I_L: {abs(I_sc.sum()) / I_sc[0]:.1e}; cycles: {cycles}")
print(f"One-shot sum / SCBA current: {100 * I[1].sum() / I_sc[0]:.4f} %")
for c, value, law in sweep:
    print(f"g = {c:.4f} eV: one-shot sum {value:.5f} nA, "
          f"high-bias quartic law {law:.5f} nA")
print(f"Exact high-bias current: {MICROAMP * exact_high_bias:.6f} uA")
print(f"High-bias one-shot: I_L = {MICROAMP * hb[0]:.6f} uA, "
      f"I_R = {MICROAMP * hb[1]:.6f} uA")
print(f"High-bias one-shot sum: {MICROAMP * (hb[0] + hb[1]) * 1e3:.4f} nA")
print(f"High-bias occupation: exact {p:.6f}, one-shot {hb[2]:.6f}")
print(f"Quartic law with one-shot Hartree: "
      f"{MICROAMP * quartic_law_hartree(g, GL, GR, W) * 1e3:.4f} nA")
print("Fitted orders after 1, 2, 3 insertions (g = 0.005 to 0.01 eV): "
      + ", ".join(f"{x:.3f}" for x in orders))
print(f"Equal widths 0.1 eV, level 0: sum {MICROAMP*sum_symmetric*1e3:.1e} nA")
print(f"Equal widths, level 0.1 eV: sum {MICROAMP*sum_tilted*1e3:.5f} nA")
print(f"Two-site SCBA: I_L = {MICROAMP * current2[0]:.6f} uA, "
      f"|sum|/|I_L| = {abs(current2.sum() / current2[0]):.1e}")
print(f"Two-site one-shot sum: {MICROAMP * sum_once2 * 1e3:.5f} nA")
print(f"Hot mode N = 1: SCBA I_L = {hot_sc[0]:.6f} uA, "
      f"one-shot sum = {hot_once.sum() * 1e3:.5f} nA")
print(f"Neglected heating: net emission {net_emission:.3f} quanta per ps")
print(f"Formal damping time for a rise of N by 0.1 (shorter than the vibration period, so outside the model): "
      f"{0.1 / net_emission:.4f} ps")
print(f"SCBA level occupation, part inside the energy grid: {occupation:.4f}")
print(f"Neglected Hartree shift from this part: {-2 * g**2 * occupation / W:.4f} eV")
print(f"Crossed / second-order self-energy (empty level, N = 0): "
      f"{100 * crossed_ratio:.2f} %")
print(f"Exact fourth-order / rainbow self-energy: {abs(fourth / rainbow):.4f}")
print(f"Unscreened charging energy at 1 nm: {charging:.3f} eV")
print(f"High-bias rate-equation current, spin, double filling blocked: "
      f"{blocked:.4f} uA")
print("OK")
```

Output:

```
Widths GL, GR: 0.150, 0.050 eV
Vibration quantum: 0.100 eV; coupling g: 0.050 eV
Bias: 1.00 V; temperature: 300 K; kT: 0.02585 eV
Thermal vibration occupation N: 0.02134
Conversion (e/h)*1 eV: 38.7405 uA
Bare: I_L = 7.971142 uA, I_R = -7.971142 uA, sum = -0.00000 nA
One-shot: I_L = 7.989979 uA, I_R = -7.948717 uA, sum = 41.26247 nA
Two insertions: I_L = 7.959686 uA, I_R = -7.958566 uA, sum = 1.12050 nA
Three insertions: I_L = 7.959117 uA, I_R = -7.958749 uA, sum = 0.36779 nA
SCBA: I_L = 7.958841 uA, I_R = -7.958841 uA
SCBA |sum|/I_L: 1.8e-15; cycles: 14
One-shot sum / SCBA current: 0.5184 %
g = 0.0125 eV: one-shot sum 0.19838 nA, high-bias quartic law 0.20057 nA
g = 0.0250 eV: one-shot sum 3.03998 nA, high-bias quartic law 3.20906 nA
g = 0.0500 eV: one-shot sum 41.26247 nA, high-bias quartic law 51.34503 nA
g = 0.0750 eV: one-shot sum 162.74061 nA, high-bias quartic law 259.93422 nA
Exact high-bias current: 9.128006 uA
High-bias one-shot: I_L = 9.158833 uA, I_R = -9.117730 uA
High-bias one-shot sum: 41.1037 nA
High-bias occupation: exact 0.750000, one-shot 0.749156
Quartic law with one-shot Hartree: -222.4951 nA
Fitted orders after 1, 2, 3 insertions (g = 0.005 to 0.01 eV): 3.990, 5.995, 7.970
Equal widths 0.1 eV, level 0: sum 3.2e-11 nA
Equal widths, level 0.1 eV: sum 0.45083 nA
Two-site SCBA: I_L = 8.534378 uA, |sum|/|I_L| = 1.0e-15
Two-site one-shot sum: 12.63143 nA
Hot mode N = 1: SCBA I_L = 7.933599 uA, one-shot sum = 28.46302 nA
Neglected heating: net emission 5.176 quanta per ps
Formal damping time for a rise of N by 0.1 (shorter than the vibration period, so outside the model): 0.0193 ps
SCBA level occupation, part inside the energy grid: 0.7149
Neglected Hartree shift from this part: -0.0357 eV
Crossed / second-order self-energy (empty level, N = 0): 7.91 %
Exact fourth-order / rainbow self-energy: 2.0004
Unscreened charging energy at 1 nm: 1.440 eV
High-bias rate-equation current, spin, double filling blocked: 10.4320 uA
OK
```
